# Dopant Flux from Fast Interstitial Pairing, with Uphill Diffusion: a program that tests the result

```python
"""
RESULT UNDER TEST
Immobile dopant A + interstitial I <-> mobile pair AI, with fast pairing, gives
    J = -Dstar * d(C*S)/dx ,   S = C_I / C_I_eq ,
so dopant can flow up its own concentration gradient.
Symbols: C substitutional dopant; Dstar equilibrium dopant diffusivity;
D_pair pair diffusivity; eps = Dstar/D_pair pair-to-dopant ratio at S = 1;
lam = sqrt(D_pair/k_r) mean pair range; D_I, C_I_eq interstitial diffusivity
and equilibrium concentration; h = p/n_i.
Scaled unknowns: c = C/C0, p = C_pair/(eps*C0), s = C_I/C_I_eq.
Lengths are in nm, times in s. Parameters are round, rough values for boron
in silicon near 800 C.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.optimize import brentq

CM2 = 1e14                    # nm^2 in one cm^2
Dstar = 4e-17 * CM2           # nm^2/s
D_pair = 1e-10 * CM2          # nm^2/s
D_I = 1e-9 * CM2              # nm^2/s
DI_CI = 1.5e3                 # D_I*C_I_eq, 1/(cm s)
C_I_eq = DI_CI / (D_I / CM2)  # cm^-3
eps = Dstar / D_pair
C0, sigma = 1e17, 30.0        # cm^-3, nm
W, l_surf, S_end = 100.0, 25.0, 1000.0
lam0, t_end = 3.0, 60.0
a_cap = 0.5                   # capture radius, nm
n_i = 2e18                    # cm^-3
N = 200
dx = W / N
x = (np.arange(N) + 0.5) * dx
slope_S = (S_end - 1) / (W + l_surf)


def S_of(z):
    """Steady interstitial profile between damage layer and surface sink."""
    return 1 + slope_S * (z + l_surf)


def C_of(z):
    return np.exp(-z**2 / (2 * sigma**2))


def full_model(lam, times, closed=False, start=None):
    """Three-species rate equations; no local equilibrium is assumed."""
    if start is None:
        start = (C_of(x), np.zeros(N), S_of(x))

    def rhs(t, y):
        c, p, s = y.reshape(N, 3).T
        r = Dstar / lam**2 * (c * s - p)
        jp = np.zeros(N + 1)
        js = np.zeros(N + 1)
        jp[1:-1] = -D_pair * np.diff(p) / dx
        js[1:-1] = -D_I * np.diff(s) / dx
        if not closed:
            js[0] = -D_I * (s[0] - 1) / (l_surf + dx / 2)
            js[-1] = -D_I * (S_end - s[-1]) / (dx / 2)
        return np.column_stack((-r, -np.diff(jp) / dx + r / eps,
                                -np.diff(js) / dx - r * C0 / C_I_eq)).ravel()

    sol = solve_ivp(rhs, (0, times[-1]), np.column_stack(start).ravel(),
                    method="LSODA", t_eval=times, rtol=1e-7, atol=1e-8,
                    lband=3, uband=3)
    assert sol.success
    return sol.y.T.reshape(len(times), N, 3)


def reduced_model(law, times, n=N):
    """One-species models: 'pair', 'no_gradS' and 'field' flux laws."""
    d = W / n
    xc = (np.arange(n) + 0.5) * d
    s, s_face = S_of(xc), S_of(np.arange(1, n) * d)

    def rhs(t, c):
        j = np.zeros(n + 1)
        if law == "no_gradS":
            j[1:-1] = -Dstar * s_face * np.diff(c) / d
        else:
            u = c * s
            if law == "field":
                half = c * C0 / (2 * n_i)
                u = u * (half + np.sqrt(1 + half**2))
            j[1:-1] = -Dstar * np.diff(u) / d
        return -np.diff(j) / d

    sol = solve_ivp(rhs, (0, times[-1]), C_of(xc), method="LSODA",
                    t_eval=times, rtol=1e-8, atol=1e-10, lband=1, uband=1)
    assert sol.success
    return sol.y.T


# --- flux law against the full rate equations, for three pair ranges
times = np.linspace(0, t_end, 61)
pair_hist = reduced_model("pair", times)
c_pair = pair_hist[-1]
c_nograd = reduced_model("no_gradS", times)[-1]
c_field = reduced_model("field", times)[-1]
runs = {lam: full_model(lam, [0.5, t_end]) for lam in (6.0, lam0, 1.5)}
dev = {lam: np.max(abs(r[-1, :, 0] - c_pair)) for lam, r in runs.items()}
early, late = runs[lam0]
c_full, p_full, s_full = late.T
dev_nograd = np.max(abs(c_full - c_nograd))
assert dev[lam0] < 0.06
assert dev[lam0] < 0.65 * dev[6.0] and dev[1.5] < dev[lam0]
assert dev_nograd > 3 * dev[lam0]

# --- grid convergence of the dose in the first 10 nm
n10 = int(round(10 / dx))
dose10 = {"start": C_of(x)[:n10].sum() * dx, "full": c_full[:n10].sum() * dx,
          "pair": c_pair[:n10].sum() * dx,
          "no_gradS": c_nograd[:n10].sum() * dx}
fine = reduced_model("pair", [t_end], 2 * N)[-1]
assert abs(fine[:2 * n10].sum() * dx / 2 / dose10["pair"] - 1) < 2e-3

# --- uphill criterion: predicted reversal depth against simulated pair flux
x_rev = brentq(lambda z: slope_S / S_of(z) - z / sigma**2, 1, 90)
grad_p = np.diff(early[:, 1]) / dx
faces = np.arange(1, N) * dx
k = np.where((grad_p < 0) & (faces > 5))[0][0]
x_rev_sim = faces[k - 1] + dx * grad_p[k - 1] / (grad_p[k - 1] - grad_p[k])
assert abs(x_rev_sim - x_rev) < 0.5
k_peak = int(np.argmax(p_full))
assert k_peak > 2 and np.all(np.diff(c_full[:k_peak]) < 0)
assert c_full[0] > C_of(x)[0] > c_nograd[0]

# --- finite-rate equation P - lam^2 P'' = c*S with blocked ends
lap = (np.diag(-2 * np.ones(N)) + np.diag(np.ones(N - 1), 1)
       + np.diag(np.ones(N - 1), -1)) / dx**2
lap[0, 0] = lap[-1, -1] = -1 / dx**2
P = np.linalg.solve(np.eye(N) - lam0**2 * lap, early[:, 0] * S_of(x))
grad_P = np.diff(P) / dx
err_P = np.max(abs(grad_P - grad_p)) / np.max(abs(grad_p))
assert err_P < 0.02

# --- decay of one Fourier mode at uniform S, rates in units of k_r
for pairs, Q in ((4e-4, 1.0), (4e-4, 0.01), (0.3, 1e-3)):
    M = np.array([[-pairs, 1.0], [pairs, -1.0 - Q]])
    slow = np.max(np.linalg.eigvals(M).real)
    assert abs(slow / (-pairs * Q / (1 + pairs + Q)) - 1) < 1e-3

# --- blocked steady state: C proportional to 1/S
c_inf = full_model(lam0, [2e4])[-1, :, 0]
inv_S = np.log(S_of(W) / S_of(0)) / slope_S
c_inf_formula = C_of(x).sum() * dx / (S_of(x) * inv_S)
assert np.max(abs(c_inf / c_inf_formula - 1)) < 3e-3

# --- closed layer: free energy falls while the dopant becomes less uniform
c_start = 1 / (1 + eps * S_of(x))
box = full_model(lam0, np.linspace(0, 0.03, 21), closed=True,
                 start=(c_start, c_start * S_of(x), S_of(x)))


def mix(v):
    return v * np.log(v) - v + 1


cb, pb, sb = box[..., 0], box[..., 1], box[..., 2]
F = np.sum(C0 / C_I_eq * (mix(cb) + eps * mix(pb)) + mix(sb), axis=1) * dx
total = cb + eps * pb
assert np.all(np.diff(F) < 0)
assert np.ptp(total[0]) < 1e-12 and total[-1, 0] - total[-1, -1] > 1e-5

# --- charged pairs: drift-diffusion summed over pair charge z = -1, 0, +1
X = sp.symbols("x")
Cx, Sx, hx = [sp.Function(name)(X) for name in ("C", "S", "h")]
J_def, D_h = 0, 0
for z in (-1, 0, 1):
    Kz, Dz = sp.symbols(f"K{z + 1} D{z + 1}", positive=True)
    Cz = Kz * Cx * Sx * hx**(z + 1)
    J_def += -Dz * (sp.diff(Cz, X) + z * Cz * sp.diff(-sp.log(hx), X))
    D_h += Dz * Kz * hx**(z + 1)
assert sp.simplify(J_def + D_h / hx * sp.diff(Cx * Sx * hx, X)) == 0

# --- capture limit from steady radial diffusion to a sphere
resist = quad(lambda r: 1 / (4 * np.pi * r**2), a_cap, np.inf)[0]
k_cap = D_I / resist * 1e-21                       # cm^3/s
k_f = (D_pair / lam0**2) * eps / C_I_eq            # cm^3/s
a_cm = a_cap * 1e-7
lam_min = 1e7 * np.sqrt(Dstar / CM2 / (4 * np.pi * a_cm * DI_CI))
k_f_at_min = (D_pair / lam_min**2) * eps / C_I_eq
assert abs(k_f_at_min / k_cap - 1) < 1e-6 and k_f < k_cap

# --- sizes of neglected effects
conc, S_x = pair_hist * C0, S_of(x)
norm = C_of(x).sum() * C0
rate_B2I = 2 * 4 * np.pi * a_cm * Dstar / CM2 * S_x * conc**2
rate_BI2 = (4 * np.pi * a_cm * (D_I + D_pair) / CM2 * C_I_eq * S_x
            * eps * S_x * conc)
f_B2I = trapezoid(rate_B2I.sum(axis=1), times) / norm
f_BI2 = trapezoid(rate_BI2.sum(axis=1), times) / norm
supply = DI_CI * slope_S * 1e7 * t_end
half0 = C0 / (2 * n_i)
h0 = half0 + np.sqrt(1 + half0**2)
g_C, g_S = -10 / sigma**2, slope_S / S_of(10)
vac = 0.05 / 0.95 * abs((g_C - g_S) / (g_C + g_S)) / S_of(10)**2

print(f"Dstar = {Dstar / CM2:.1e} cm2/s; D_pair = {D_pair / CM2:.1e} cm2/s")
print(f"D_I = {D_I / CM2:.1e} cm2/s; C_I_eq = {C_I_eq:.2e} cm^-3")
print(f"D_I*C_I_eq = {DI_CI:.2e} 1/(cm s); eps = {eps:.1e}")
print(f"C0 = {C0:.1e} cm^-3; Gaussian width = {sigma:.0f} nm")
print(f"Damage depth = {W:.0f} nm; surface sink length = {l_surf:.0f} nm")
print(f"S at surface = {S_of(0):.1f}; S at damage = {S_of(W):.0f}")
print(f"dS/dx = {slope_S:.3f} 1/nm; anneal time = {t_end:.0f} s")
print(f"Pair range = {lam0:.1f} nm; k_r = {D_pair / lam0**2:.0f} 1/s")
for z in (10, 40):
    c_z = C0 * C_of(z)
    J1 = Dstar * S_of(z) * c_z * z / sigma**2 * 1e-7
    J2 = -Dstar * c_z * slope_S * 1e-7
    J_sim = -Dstar * C0 * grad_p[int(round(z / dx)) - 1] * 1e-7
    print(f"At {z} nm: C = {c_z:.3e} cm^-3; S = {S_of(z):.1f}")
    print(f"  flux from grad C = {J1:.3e} cm^-2 s^-1")
    print(f"  flux from grad S = {J2:.3e} cm^-2 s^-1")
    print(f"  total flux, law at t = 0: {J1 + J2:.3e} cm^-2 s^-1")
    print(f"  flux, rate equations at 0.5 s: {J_sim:.3e} cm^-2 s^-1")
print(f"Flux reversal depth, criterion: {x_rev:.2f} nm")
print(f"Flux reversal depth, rate equations at 0.5 s: {x_rev_sim:.2f} nm")
print(f"Flux reversal depth, rate equations at 60 s: {x[k_peak]:.1f} nm")
print(f"C at {x[0]:.2f} nm, start: {C0 * C_of(x[0]):.3e} cm^-3")
print(f"  after 60 s, rate equations: {C0 * c_full[0]:.3e} cm^-3")
print(f"  after 60 s, pair flux law: {C0 * c_pair[0]:.3e} cm^-3")
print(f"  after 60 s, law without grad S: {C0 * c_nograd[0]:.3e} cm^-3")
print(f"  long-time limit, C ~ 1/S: {C0 * c_inf_formula[0]:.3e} cm^-3")
for key, val in dose10.items():
    print(f"Dose in first 10 nm, {key}: {val * C0 * 1e-7:.3e} cm^-2")
for lam, val in dev.items():
    print(f"Max error of flux law / C0, range {lam} nm: {100 * val:.2f} %")
print(f"Max error without grad S / C0: {100 * dev_nograd:.1f} %")
print(f"Finite-rate equation, max flux error: {100 * err_P:.2f} %")
print(f"Closed layer free energy, end/start: {F[-1] / F[0]:.4f}")
print(f"Closed layer dopant contrast: {total[-1, 0] - total[-1, -1]:.2e}")
print(f"k_f = {k_f:.2e} cm3/s; capture limit = {k_cap:.2e} cm3/s")
print(f"Smallest pair range allowed by capture: {lam_min:.2f} nm")
print(f"n_i = {n_i:.1e} cm^-3; h at C0 = {h0:.4f}")
print(f"Field effect on surface C: {100 * (c_field[0] / c_pair[0] - 1):.2f} %")
print(f"Largest change of S by boron at 60 s: "
      f"{100 * np.max(abs(s_full / S_x - 1)):.3f} %")
print(f"Largest pair fraction eps*S: {eps * S_end:.1e}")
print(f"Vacancy flux share at 10 nm (5 % at S = 1): {vac:.1e}")
print(f"Boron in B2I clusters, upper estimate: {100 * f_B2I:.2f} %")
print(f"Boron in BI2 clusters, upper estimate: {100 * f_BI2:.2f} %")
print(f"Interstitials lost to surface in 60 s: {supply:.2e} cm^-2")
print("ALL CHECKS PASSED")
```

Printed output:

```
Dstar = 4.0e-17 cm2/s; D_pair = 1.0e-10 cm2/s
D_I = 1.0e-09 cm2/s; C_I_eq = 1.50e+12 cm^-3
D_I*C_I_eq = 1.50e+03 1/(cm s); eps = 4.0e-07
C0 = 1.0e+17 cm^-3; Gaussian width = 30 nm
Damage depth = 100 nm; surface sink length = 25 nm
S at surface = 200.8; S at damage = 1000
dS/dx = 7.992 1/nm; anneal time = 60 s
Pair range = 3.0 nm; k_r = 1111 1/s
At 10 nm: C = 9.460e+16 cm^-3; S = 280.7
  flux from grad C = 1.180e+08 cm^-2 s^-1
  flux from grad S = -3.024e+08 cm^-2 s^-1
  total flux, law at t = 0: -1.844e+08 cm^-2 s^-1
  flux, rate equations at 0.5 s: -1.669e+08 cm^-2 s^-1
At 40 nm: C = 4.111e+16 cm^-3; S = 520.5
  flux from grad C = 3.804e+08 cm^-2 s^-1
  flux from grad S = -1.314e+08 cm^-2 s^-1
  total flux, law at t = 0: 2.490e+08 cm^-2 s^-1
  flux, rate equations at 0.5 s: 2.404e+08 cm^-2 s^-1
Flux reversal depth, criterion: 19.96 nm
Flux reversal depth, rate equations at 0.5 s: 20.05 nm
Flux reversal depth, rate equations at 60 s: 16.8 nm
C at 0.25 nm, start: 1.000e+17 cm^-3
  after 60 s, rate equations: 1.201e+17 cm^-3
  after 60 s, pair flux law: 1.218e+17 cm^-3
  after 60 s, law without grad S: 9.303e+16 cm^-3
  long-time limit, C ~ 1/S: 9.222e+16 cm^-3
Dose in first 10 nm, start: 9.818e+10 cm^-2
Dose in first 10 nm, full: 1.040e+11 cm^-2
Dose in first 10 nm, pair: 1.047e+11 cm^-2
Dose in first 10 nm, no_gradS: 9.094e+10 cm^-2
Max error of flux law / C0, range 6.0 nm: 7.26 %
Max error of flux law / C0, range 3.0 nm: 1.74 %
Max error of flux law / C0, range 1.5 nm: 0.42 %
Max error without grad S / C0: 27.0 %
Finite-rate equation, max flux error: 0.19 %
Closed layer free energy, end/start: 0.9859
Closed layer dopant contrast: 4.67e-05
k_f = 2.96e-16 cm3/s; capture limit = 6.28e-16 cm3/s
Smallest pair range allowed by capture: 2.06 nm
n_i = 2.0e+18 cm^-3; h at C0 = 1.0253
Field effect on surface C: -0.44 %
Largest change of S by boron at 60 s: 0.068 %
Largest pair fraction eps*S: 4.0e-04
Vacancy flux share at 10 nm (5 % at S = 1): 1.5e-06
Boron in B2I clusters, upper estimate: 6.92 %
Boron in BI2 clusters, upper estimate: 0.45 %
Interstitials lost to surface in 60 s: 7.19e+12 cm^-2
ALL CHECKS PASSED
```
